# Why the ideal planar exciton is bound four times as strongly: a program that tests the result

```python
# Result under test: an electron-hole pair bound by a 1/r attraction has ground
# binding energy 4*Ry/(D-1)^2 in D dimensions: Ry in space, 4*Ry in a plane.
# Ry = hbar^2/(2 mu a^2), a = effective Bohr radius, mu = reduced mass.
# In units of Ry and a the relative Hamiltonian is H = -laplacian - 2/r.
# For a layer of width L, z is the electron-hole separation across the layer and
# the in-plane attraction is averaged over the lowest subband densities.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma, erfcx

# ---------- Gaussian basis exp(-alpha r^2), free of the exponential solution.
# The smallest exponent must be wide enough for the slow tail at D = 5.
ALPHA = 0.002 * 2.0 ** np.arange(31)
PSUM = ALPHA[:, None] + ALPHA[None, :]
PPROD = ALPHA[:, None] * ALPHA[None, :]


def radial_moment(power):
    """Integral of r^power exp(-p r^2) over r > 0 for all basis pairs."""
    return 0.5 * gamma((power + 1) / 2) * PSUM ** (-(power + 1) / 2)


def lowest_state(dim, attraction):
    """Binding (Ry) and mean radius (a) for a given matrix of <1/r>."""
    overlap = radial_moment(dim - 1)
    kinetic = 4 * PPROD * radial_moment(dim + 1)
    scale = 1 / np.sqrt(np.diag(overlap))
    norm = np.outer(scale, scale)
    energy, vectors = eigh((kinetic - 2 * attraction) * norm, overlap * norm)
    ground = vectors[:, 0]
    return -energy[0], ground @ (radial_moment(dim) * norm) @ ground


def coulomb_state(dim):
    return lowest_state(dim, radial_moment(dim - 2))


numerical = {}
for dim in (2, 3, 4, 5):
    numerical[dim] = coulomb_state(dim)
    report = (dim, numerical[dim])
    assert abs(numerical[dim][0] - 4 / (dim - 1) ** 2) < 2e-4, report
    assert abs(numerical[dim][1] - dim * (dim - 1) / 4) < 2e-3, report
ratio_numerical = numerical[2][0] / numerical[3][0]
assert abs(ratio_numerical - 4) < 1e-3

# ---------- centre-of-mass separation, on a concrete two-particle function
xe, xh, big_x, rel_x = sp.symbols("xe xh X x", real=True)
m1, m2 = sp.Integer(2), sp.Integer(5)
pair_function = sp.sin(2 * big_x) * sp.exp(-3 * rel_x ** 2 + rel_x)
to_particles = {big_x: (m1 * xe + m2 * xh) / (m1 + m2), rel_x: xe - xh}
in_particles = pair_function.subs(to_particles)
particle_side = (sp.diff(in_particles, xe, 2) / m1
                 + sp.diff(in_particles, xh, 2) / m2)
separated_side = (sp.diff(pair_function, big_x, 2) / (m1 + m2)
                  + sp.diff(pair_function, rel_x, 2) * (m1 + m2) / (m1 * m2))
difference = particle_side - separated_side.subs(to_particles)
for point in ((0.3, -0.2), (0.7, 0.4)):
    assert abs(float(difference.subs({xe: point[0], xh: point[1]}))) < 1e-10

# ---------- completed-square identity on a function without full symmetry
nodes, node_weights = np.polynomial.legendre.leggauss(100)
radius = (4 * (nodes + 1))[:, None]
angle = (np.pi * (nodes + 1) / 2)[None, :]
cosine, sine = np.cos(angle), np.sin(angle)
envelope = np.exp(-0.7 * radius ** 2)
axis = radius * cosine
psi = (1 + 0.5 * axis + 0.3 * axis ** 2) * envelope
psi_r = (0.5 * cosine + 0.6 * axis * cosine) * envelope - 1.4 * radius * psi
psi_t = -(0.5 + 0.6 * axis) * sine * envelope
for dim in (2, 3):
    kappa = 2 / (dim - 1)
    measure = (np.outer(4 * node_weights, np.pi / 2 * node_weights)
               * radius ** (dim - 1) * sine ** (dim - 2))
    square = np.sum(measure * ((psi_r + kappa * psi) ** 2 + psi_t ** 2))
    expanded = np.sum(measure * (psi_r ** 2 + psi_t ** 2 + kappa ** 2 * psi ** 2
                                 - kappa * (dim - 1) * psi ** 2 / radius))
    assert abs(square - expanded) < 1e-9 * square


# ---------- layers of finite thickness
def separation_rule(density_e, density_h, step):
    """Quadrature nodes and weights for the distribution of |z|."""
    count = len(density_e)
    correlation = np.correlate(density_e, density_h, "full") * step
    spline = CubicSpline(step * np.arange(count), 2 * correlation[count - 1:])
    t, wt = np.polynomial.legendre.leggauss(240)
    t, wt = (t + 1) / 2, wt / 2
    z_max = step * (count - 1)
    z = z_max * t ** 3
    weight = spline(z) * 3 * z_max * t ** 2 * wt
    assert abs(weight.sum() - 1) < 5e-3
    return z, weight / weight.sum()


def layer_binding(z, weight, bohr):
    """Single-subband binding in Ry; z and bohr share one length unit."""
    root = np.sqrt(PSUM)[:, :, None]
    averaged = erfcx(root * (z / bohr)) @ weight
    return lowest_state(2, 0.5 * np.sqrt(np.pi / PSUM) * averaged)[0]


def hard_wall_rule(width):
    count = 1000
    step = width / count
    z = (np.arange(count) + 0.5) * step
    density = 2 / width * np.sin(np.pi * z / width) ** 2
    return separation_rule(density, density, step)


MEAN_SEPARATION = 1 / 3 - 5 / (4 * np.pi ** 2)   # <|z|>/L, hard walls
z_unit, w_unit = hard_wall_rule(1.0)
assert abs(z_unit @ w_unit - MEAN_SEPARATION) < 1e-4
bound_rows = []
for width in (0.01, 0.05, 0.10):
    binding = layer_binding(*hard_wall_rule(width), 1.0)
    lower = 4 - 32 * MEAN_SEPARATION * width
    assert lower < binding < 4
    bound_rows.append((width, lower, binding))
thin = 0.001
thin_loss = numerical[2][0] - layer_binding(*hard_wall_rule(thin), 1.0)
slope_ratio = thin_loss / (32 * MEAN_SEPARATION * thin)
assert abs(slope_ratio - 1) < 0.03

# ---------- worked example: rough typical GaAs / AlGaAs-like parameters
mass_e = 0.067                  # electron mass / free mass
gamma1, gamma2 = 7.0, 2.1       # valence-band parameters
eps_well, eps_barrier = 12.9, 12.0
barrier_e, barrier_h = 0.24, 0.13   # eV
gap_energy, phonon_energy = 1.5, 0.036   # eV
mass_h_bulk = 1 / gamma1
mass_h_z = 1 / (gamma1 - 2 * gamma2)
mass_h_plane = 1 / (gamma1 + gamma2)
mu_bulk = 1 / (1 / mass_e + 1 / mass_h_bulk)
mu_plane = 1 / (1 / mass_e + 1 / mass_h_plane)
HARTREE_HALF = const.physical_constants["Rydberg constant times hc in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
KIN = const.hbar ** 2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def rydberg_mev(mu, eps):
    return 1e3 * HARTREE_HALF * mu / eps ** 2


ry_bulk, bohr_bulk = rydberg_mev(mu_bulk, eps_well), BOHR_NM * eps_well / mu_bulk
ry_plane, bohr_plane = rydberg_mev(mu_plane, eps_well), BOHR_NM * eps_well / mu_plane
ideal = 4 * ry_bulk
STEP = 0.05                     # nm, well edges fall midway between points
GRID = (np.arange(1600) - 799.5) * STEP


def finite_well(width, mass, barrier):
    """Lowest level (eV), gap to next level or continuum (eV), density."""
    hop = KIN / mass / STEP ** 2
    potential = np.where(np.abs(GRID) < width / 2, 0.0, barrier)
    levels, states = eigh_tridiagonal(2 * hop + potential,
                                      -hop * np.ones(len(GRID) - 1),
                                      select="i", select_range=(0, 1))
    return levels[0], min(levels[1], barrier) - levels[0], states[:, 0] ** 2 / STEP


def matching_level(width, mass, barrier):
    k_top = np.sqrt(barrier * mass / KIN)

    def mismatch(k):
        outside = np.sqrt(max(k_top ** 2 - k ** 2, 0.0))
        return k * np.sin(k * width / 2) - outside * np.cos(k * width / 2)
    return KIN / mass * brentq(mismatch, 1e-9, min(np.pi / width, k_top)) ** 2


rows = []
for width in (1.0, 2.0, 4.0, 6.0, 8.0, 10.0):
    level_e, gap_e, density_e = finite_well(width, mass_e, barrier_e)
    level_h, gap_h, density_h = finite_well(width, mass_h_z, barrier_h)
    assert abs(level_e - matching_level(width, mass_e, barrier_e)) < 3e-4
    assert abs(level_h - matching_level(width, mass_h_z, barrier_h)) < 3e-4
    rule = separation_rule(density_e, density_h, STEP)
    hard = ry_bulk * layer_binding(*hard_wall_rule(width), bohr_bulk)
    soft = ry_bulk * layer_binding(*rule, bohr_bulk)
    soft_plane = ry_plane * layer_binding(*rule, bohr_plane)
    assert hard < ideal and soft < ideal and soft_plane < 4 * ry_plane
    rows.append((width, hard, soft, soft / ry_bulk, soft_plane,
                 1e3 * min(gap_e, gap_h), rule[0] @ rule[1], level_e))
hard_values = [row[1] for row in rows]
soft_values = [row[2] for row in rows]
assert all(np.diff(hard_values) < 0)
assert max(soft_values) > max(soft_values[0], soft_values[-1])

mean_radius_2d, mean_radius_3d = bohr_bulk / 2, 1.5 * bohr_bulk
width_90 = 0.4 * bohr_bulk / (32 * MEAN_SEPARATION)
field_scale = ideal * 1e-3 / mean_radius_2d * 1e4          # kV/cm
density_scale = 1e14 / (np.pi * mean_radius_2d ** 2)       # cm^-2

print("Diagonalization: D, binding (Ry), mean radius (a)")
for dim in (2, 3, 4, 5):
    print(f"  {dim}  {numerical[dim][0]:.4f}  {numerical[dim][1]:.4f}")
print(f"Ratio of planar to bulk binding: {ratio_numerical:.4f}")
print(f"Hard walls, <|z|>/L: {MEAN_SEPARATION:.4f}")
print("Hard walls: L/a, lower bound (Ry), computed binding (Ry)")
for width, lower, binding in bound_rows:
    print(f"  {width:.2f}  {lower:.3f}  {binding:.3f}")
print(f"Loss / linear law at L/a = {thin}: {slope_ratio:.3f}")
print("Rough inputs, GaAs-like well:")
print(f"  electron mass {mass_e} m0; gamma1 {gamma1}; gamma2 {gamma2}")
print(f"  dielectric constant: well {eps_well}, barrier {eps_barrier}")
print(f"  barriers: electron {barrier_e} eV, hole {barrier_h} eV")
print(f"  band gap {gap_energy} eV; optical phonon {1e3*phonon_energy:.0f} meV")
print(f"Hole mass (m0): bulk average {mass_h_bulk:.3f}, "
      f"across {mass_h_z:.3f}, in plane without band mixing {mass_h_plane:.3f}")
print(f"Reduced mass (m0): bulk {mu_bulk:.4f}, in plane without band mixing {mu_plane:.4f}")
print(f"Bulk exciton: Ry = {ry_bulk:.2f} meV, a = {bohr_bulk:.2f} nm")
print(f"Ideal planar binding, same mass: {ideal:.2f} meV = {ideal*1e-3:.5f} eV")
print(f"Mean radius: bulk {mean_radius_3d:.1f} nm, planar {mean_radius_2d:.2f} nm")
print(f"Hard-wall width where bound guarantees 90% of 4 Ry: {width_90:.2f} nm")
print("Well table, single subband, heavy holes only, no band mixing; bindings in meV:")
print("  L(nm) hard  finite finite/Ry in-plane-mass gap(meV) <|z|>(nm)")
for row in rows:
    print(f"  {row[0]:4.0f} {row[1]:6.2f} {row[2]:6.2f} {row[3]:7.2f}"
          f" {row[4]:10.2f} {row[5]:11.1f} {row[6]:8.2f}")
print(f"Ideal planar binding with in-plane mass, no band mixing: {4*ry_plane:.2f} meV, "
      f"{4*ry_plane/ry_bulk:.2f} x bulk Ry")
print("Ideal planar binding with barrier dielectric constant: "
      f"{4*rydberg_mev(mu_bulk, eps_barrier):.2f} meV")
for temperature in (10, 300):
    thermal = 1e3 * const.k * temperature / const.e
    print(f"Thermal energy at {temperature} K: {thermal:.2f} meV")
print(f"In-plane ionizing field scale: {field_scale:.1f} kV/cm")
print(f"Crowding density scale: {density_scale:.2e} cm^-2")
print(f"Ideal binding / optical phonon energy: {ideal*1e-3/phonon_energy:.2f}")
for row in (rows[2], rows[-1]):
    print(f"Electron level, {row[0]:.0f} nm well: {1e3*row[7]:.1f} meV, "
          f"/ band gap: {row[7]/gap_energy:.3f}")
print("OK")
```

It prints:

```
Diagonalization: D, binding (Ry), mean radius (a)
  2  4.0000  0.5000
  3  1.0000  1.5000
  4  0.4444  3.0000
  5  0.2500  5.0000
Ratio of planar to bulk binding: 4.0000
Hard walls, <|z|>/L: 0.2067
Hard walls: L/a, lower bound (Ry), computed binding (Ry)
  0.01  3.934  3.938
  0.05  3.669  3.729
  0.10  3.339  3.522
Loss / linear law at L/a = 0.001: 0.992
Rough inputs, GaAs-like well:
  electron mass 0.067 m0; gamma1 7.0; gamma2 2.1
  dielectric constant: well 12.9, barrier 12.0
  barriers: electron 0.24 eV, hole 0.13 eV
  band gap 1.5 eV; optical phonon 36 meV
Hole mass (m0): bulk average 0.143, across 0.357, in plane without band mixing 0.110
Reduced mass (m0): bulk 0.0456, in plane without band mixing 0.0416
Bulk exciton: Ry = 3.73 meV, a = 14.97 nm
Ideal planar binding, same mass: 14.92 meV = 0.01492 eV
Mean radius: bulk 22.5 nm, planar 7.48 nm
Hard-wall width where bound guarantees 90% of 4 Ry: 0.91 nm
Well table, single subband, heavy holes only, no band mixing; bindings in meV:
  L(nm) hard  finite finite/Ry in-plane-mass gap(meV) <|z|>(nm)
     1  13.63   8.29    2.22       7.80        22.3     2.82
     2  12.70   9.51    2.55       8.90        64.7     1.78
     4  11.35   9.67    2.59       9.04        76.7     1.65
     6  10.37   9.23    2.48       8.66        48.5     1.91
     8   9.61   8.75    2.35       8.22        31.8     2.26
    10   9.00   8.31    2.23       7.82        22.3     2.64
Ideal planar binding with in-plane mass, no band mixing: 13.61 meV, 3.65 x bulk Ry
Ideal planar binding with barrier dielectric constant: 17.24 meV
Thermal energy at 10 K: 0.86 meV
Thermal energy at 300 K: 25.85 meV
In-plane ionizing field scale: 19.9 kV/cm
Crowding density scale: 5.68e+11 cm^-2
Ideal binding / optical phonon energy: 0.41
Electron level, 4 nm well: 103.6 meV, / band gap: 0.069
Electron level, 10 nm well: 32.4 meV, / band gap: 0.022
OK
```
